# How Much Arsenic from As4 Can a Growing Crystal Incorporate?

A beam of arsenic tetramers, As\(_4\), falls on a surface where a compound such as GaAs is growing. An arriving molecule is first held in a mobile precursor state. It may desorb unchanged, or it may meet a second precursor and react at free gallium:

\[
2\,\mathrm{As_4(precursor)}\;\longrightarrow\;4\,\mathrm{As(crystal)}+\mathrm{As_4(gas)} .
\]

Assume at first that arsenic has no other way into the crystal, that incorporated arsenic stays there, and that a released tetramer never returns. The incorporation efficiency \(\eta\) is the number of As atoms incorporated divided by the number that have arrived in the beam.

Densities are counted per Ga site of the surface, and one monolayer (ML) is one particle per site. The flux \(J\) counts As\(_4\) molecules, not atoms, per site per second.

## (a) What limit does the reaction set?

**Find the largest possible \(\eta\) by counting molecules, without using any rate law. State what must be assumed about the precursors present at the start.**

**Solution.** Over some time interval let \(N_{\rm in}\) molecules arrive, \(N_{\rm des}\) desorb unreacted and \(M\) pair reactions occur. Let the precursor layer hold \(N_0\) molecules at the start and \(N_s\) at the end. Each reaction removes two precursors. The released tetramer goes to the gas and is not a precursor again, so

\[
N_{\rm in}+N_0=N_{\rm des}+2M+N_s .
\]

Each reaction incorporates four atoms and each arriving molecule brings four. Therefore

\[
\eta=\frac{4M}{4N_{\rm in}}=\frac{M}{N_{\rm in}}
=\frac12+\frac{N_0-N_s-N_{\rm des}}{2N_{\rm in}} .
\]

In steady state \(N_s=N_0\), and since \(N_{\rm des}\ge 0\),

\[
\boxed{\;\eta\le\tfrac12\;}
\]

with equality if no molecule desorbs unreacted. The same bound holds for an initially empty layer, because then \(N_0=0\) and \(N_s\ge0\).

The stoichiometry by itself says that half the atoms *in each reacting pair* are incorporated. The statement about *incident* atoms also needs the balance above. Unreacted desorption lowers the efficiency, while a stored layer can raise it for a time, up to

\[
\eta\le\frac12+\frac{N_0}{2N_{\rm in}} .
\]

As an illustration in scaled units, take \(J=1\), a desorption rate of 0.3 per molecule, a pair-reaction rate of \(2n^2\) at precursor density \(n\), and an initial density of 3. During the first 0.5 time units the apparent efficiency is 2.773, below the bound \(1/2+3/(2\times0.5)=3.5\). The excess is arsenic that arrived before counting began.

## (b) How closely is the limit approached?

**Let each precursor desorb at rate \(k_d\), and let pair reactions occur at \(k_rn^2\) per site per second when free Ga is plentiful. Find the steady efficiency and its limits for weak and strong flux.**

**Solution.** The term \(k_rn^2\) is a mean-field rate: it takes the precursors to be well mixed. Two precursors vanish per reaction, so the steady balance is

\[
J=k_dn+2k_rn^2 .
\]

The positive root of this quadratic is

\[
n=\frac{-k_d+\sqrt{k_d^2+8k_rJ}}{4k_r}
=\frac{k_d}{4k_r}(s-1),
\]

\[
s=\sqrt{1+X},\qquad X=\frac{8k_rJ}{k_d^2}.
\]

There are \(k_rn^2\) reactions per site per second, so \(\eta=k_rn^2/J\). Dividing the balance by \(J\) gives \(1=k_dn/J+2\eta\), or

\[
\eta=\frac12\left(1-\frac{k_dn}{J}\right).
\]

Now insert \(n\), and use \(X=s^2-1=(s-1)(s+1)\):

\[
\frac{k_dn}{J}=\frac{k_d^2}{4k_rJ}(s-1)=\frac{2}{X}(s-1)=\frac{2}{s+1}.
\]

Hence

\[
\eta=\frac12\,\frac{s-1}{s+1}=\frac12-\frac1{s+1}.
\]

For weak flux, \(X\ll1\), we have \(s-1\simeq X/2\) and \(s+1\simeq2\), so

\[
\eta\simeq\frac X8=\frac{k_rJ}{k_d^2}.
\]

Most molecules then leave before they meet a partner. The incorporation rate \(4J\eta\) is proportional to \(J^2\), as expected for a reaction that needs two molecules. For strong flux, \(X\gg1\), we have \(s\simeq\sqrt X\) and

\[
\eta\simeq\frac12-\frac1{\sqrt X}.
\]

At any finite \(X\) the efficiency is below one-half, and the approach is slow: the deficit falls as the inverse square root of the flux.

The rate law can be compared with a description that keeps whole molecules. On an area of \(A\) sites holding \(N\) molecules, arrivals occur at rate \(JA\), desorption at \(k_dN\), and pair reactions at \(k_rN(N-1)/A\). For \(J=k_d=1\), \(k_r=3\), the formula has \(X=24\), \(s=5\) and \(\eta=1/3\). The stationary probabilities for \(A=400\) give 0.33323. In this test the difference shrinks as the area grows, as it should for an effect of number fluctuations.

## (c) What if a released tetramer is caught again, or the beam contains dimers?

**Let a released tetramer return to the precursor state with probability \(p\). Find the new efficiency and its upper limit, and explain the limit by following one atom. Then let a fraction \(f\) of the incident atoms arrive as As\(_2\) that is fully incorporated.**

**Solution.** A reaction still removes two precursors, but on average it gives back \(p\). The net loss is \(2-p\), and the balance becomes

\[
J=k_dn+(2-p)k_rn^2 .
\]

Define

\[
s_p=\sqrt{1+\frac{4(2-p)k_rJ}{k_d^2}} .
\]

The positive root is \(n=k_d(s_p-1)/[2(2-p)k_r]\). Since \(s_p^2-1=4(2-p)k_rJ/k_d^2\),

\[
\frac{k_dn}{J}=\frac{k_d^2(s_p-1)}{2(2-p)k_rJ}
=\frac{2(s_p-1)}{s_p^2-1}=\frac2{s_p+1}.
\]

The balance divided by \(J\) reads \((2-p)\eta=1-k_dn/J\), and therefore

\[
\eta=\frac1{2-p}\,\frac{s_p-1}{s_p+1}<\frac1{2-p}.
\]

At \(p=0\) this is the result of part (b). At \(p=1\) the limit is one: no arsenic is then lost through the reaction itself.

The limit also follows from the history of one atom when no precursor desorbs unreacted. At each reaction the atom has probability \(1/2\) of entering the crystal. Otherwise it leaves in the released tetramer, which is recaptured with probability \(p\). It thus reaches its next reaction with probability \(p/2\), and the total probability of incorporation is

\[
\frac12\left[1+\frac p2+\left(\frac p2\right)^2+\cdots\right]
=\frac{1/2}{1-p/2}=\frac1{2-p}.
\]

A simulation that follows individual atoms at \(p=0.3\) gives 0.5887, against 0.5882 from the formula. The whole-molecule description of part (b), with \(p=0.4\), \(J=100\), \(k_d=0.2\), \(k_r=3\) and \(A=50\), gives \(\eta=0.6193\). This lies above one-half and just below \(1/(2-0.4)=0.625\).

If dimers carry a fraction \(f\) of the incident atoms and all of these are incorporated, the two contributions add:

\[
\eta_{\max}=f+\frac{1-f}{2-p},
\qquad
\eta_{\max}=\frac{1+f}{2}\quad(p=0).
\]

For \(p=0.3\) and \(f=0.2\) the formula gives 0.6706 and the simulation 0.6710. An efficiency above one-half therefore does not by itself disprove the pair reaction. It shows that at least one of the assumptions behind the limit has failed.

## (d) How much As\(_4\) does stoichiometric growth need?

**Return to \(p=f=0\). Ga arrives at \(F\) atoms per site per second and all of it stays. Let \(g\) be the unreacted Ga in ML, and let the pair rate be \(k_r\min(g,1)n^2\). Find the steady state, the least As\(_4\) flux that prevents Ga from accumulating, and the efficiency on both sides of that flux.**

**Solution.** The factor \(\min(g,1)\) is a model choice: the rate is proportional to free Ga until Ga covers the surface. Each reaction uses four Ga atoms, so

\[
\frac{dn}{dt}=J-k_dn-2k_r\min(g,1)n^2,
\]

\[
\frac{dg}{dt}=F-4k_r\min(g,1)n^2 .
\]

When \(g\) is steady, the reaction rate is \(F/4\). Putting this into the steady precursor balance gives \(J=k_dn+F/2\), so

\[
n=\frac{J-F/2}{k_d}.
\]

If \(g\le1\), the condition \(4k_rgn^2=F\) then yields

\[
g=\frac{F}{4k_rn^2}=\frac{Fk_d^2}{4k_r(J-F/2)^2}.
\]

The least flux is reached at \(g=1\). There \(n=\sqrt{F/(4k_r)}\), and the precursor balance gives

\[
J_{\min}=\frac F2+k_d\sqrt{\frac{F}{4k_r}} .
\]

The first term is the one-half limit applied to the Ga supply. The second replaces the molecules that desorb unreacted. In atoms, \(4J_{\min}/F>2\): with As\(_4\) alone, this model needs more than two incident As atoms per Ga atom.

To see what happens below \(J_{\min}\), consider the largest incorporation rate at given \(J\). More free Ga cannot lower the steady reaction rate \(r\). If \(r\) fell, \(n=(J-2r)/k_d\) would rise, and so would \(k_r\min(g,1)n^2\), which is \(r\) itself, a contradiction. The largest rate therefore occurs with excess Ga and equals \(4J\eta_{\rm sat}(J)\), where \(\eta_{\rm sat}\) is the result of part (b). It increases with \(J\), because the root \(n\) does, and it equals \(F\) at \(J_{\min}\). Below \(J_{\min}\) it is less than \(F\), and Ga accumulates. Once transients have passed,

\[
\eta=\min\left[\eta_{\rm sat}(J),\;\frac{F}{4J}\right].
\]

Above \(J_{\min}\) extra arsenic does not speed up growth, and the efficiency falls as \(1/J\).

## (e) Evaluate the result for conditions like those of GaAs growth.

**Take \(F=1\) ML/s at 550 °C. Use \(k_d=\nu e^{-E_d/k_BT}\) and \(k_r=\nu e^{-E_r/k_BT}\), with \(\nu=10^{13}\ \mathrm{s^{-1}}\), \(E_d=1.50\) eV and \(E_r=0.50\) eV. Find the efficiencies, the least flux and its equivalent pressure, and the effect of heating to 650 °C.**

**Solution.** The growth rate and temperature are rough typical values for molecular-beam epitaxy of GaAs(001). The barriers and \(\nu\) are chosen effective parameters, not measured properties of As\(_4\). They give

\[
k_d=6.549\times10^3\ \mathrm{s^{-1}},\qquad
k_r=8.684\times10^9\ \mathrm{s^{-1}} .
\]

At \(J=0.75\) As\(_4\) per site per second,

\[
X=\frac{8(8.684\times10^9)(0.75)}{(6.549\times10^3)^2}=1215 .
\]

Thus \(s=34.9\), and with excess Ga \(\eta_{\rm sat}=\frac12(33.9/35.9)=0.47\). The least flux is

\[
J_{\min}=0.500+6549\sqrt{\frac{1}{4(8.684\times10^9)}}=0.535
\]

in the same unit. The atomic As/Ga ratio there is 2.14 and the efficiency is \(1/(4\times0.535)=0.47\).

Integrating the equations of part (d) for 400 s from \(n=0\), \(g=0.5\) ML gives:

| \(J\) (As\(_4\)/site/s) | \(\eta\) | growth (ML/s) | final \(g\) (ML) |
|---:|---:|---:|---:|
| 0.40 | 0.46 | 0.74 | 105 |
| 0.52 | 0.47 | 0.97 | 12 |
| 0.75 | 0.33 | 1.00 | 0.020 |
| 1.50 | 0.17 | 1.00 | 0.0012 |

The first two fluxes lie below \(J_{\min}\). The second exceeds \(F/2=0.50\) and still fails, because some molecules desorb unreacted. At \(J=0.75\) there are \(F/4=0.25\) reactions per site per second. They consume 0.50 molecules and release 0.25, while the other 0.25 desorb unreacted. The efficiency of 0.33 thus reflects the Ga supply, not a lower capacity for reaction.

To express \(J_{\min}\) as a pressure, consider an isotropic gas of density \(\rho\), molecular mass \(m\) and temperature \(T_g\). Its flux onto a surface is

\[
\rho\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT_g}}\,e^{-mv^2/2k_BT_g}\,dv
=\rho\sqrt{\frac{k_BT_g}{2\pi m}} .
\]

With \(P=\rho k_BT_g\) and \(N_{\rm site}\) Ga sites per area,

\[
P=JN_{\rm site}\sqrt{2\pi mk_BT_g}.
\]

A rough lattice constant \(a=0.565\) nm gives \(N_{\rm site}=2/a^2=6.27\times10^{14}\ \mathrm{cm^{-2}}\). The least flux is then \(3.35\times10^{14}\) molecules per cm\(^2\) per second. For a rough gas temperature of 600 K the equivalent pressure is about \(4\times10^{-6}\) Torr. This is the pressure of a gas with the same flux, not a prediction of an ion-gauge reading.

For the temperature dependence at fixed \(J\), note that

\[
X\propto\frac{k_r}{k_d^2}\propto e^{(2E_d-E_r)/k_BT}.
\]

Here \(2E_d-E_r=2.5\) eV is positive, so heating lowers \(X\). At 650 °C, with \(J=0.75\), \(F\) and the barriers unchanged, \(\eta_{\rm sat}\) falls from 0.47 to 0.34. The least flux rises from 0.54 to 0.74, so within this model \(J=0.75\) is barely sufficient. The margin is too small to rely on: a loss of arsenic from the crystal slightly above 0.02 ML/s would remove it, and such loss grows with temperature. The assumption that all Ga stays also weakens: the model has about 0.9 ML of free Ga here, and evaporation at the vapour pressure of liquid Ga would be roughly 0.07 ML/s at 650 °C (about 0.001 ML/s at 550 °C). That works the other way and would lower \(J_{\min}\) to about 0.70, so the model cannot decide whether \(J=0.75\) suffices at 650 °C. The one-half limit itself has not moved; more molecules now desorb before they react.

## (f) Which neglected effects matter?

**Estimate the corrections for the example, and say what the model can and cannot claim about a real growth chamber.**

**Solution.** One correction to the kinetic efficiency at 550 °C comes from the mean-field rate. A molecule hopping on a surface revisits old sites. On a square lattice the number of distinct sites visited in \(N\) hops, divided by \(N\), is about \(\pi/\ln(8N)\) for large \(N\). For 20,000 hops this gives 0.262, and simulated walks give 0.273. Suppose that \(k_r\) is the hop rate and that two precursors react when they first meet. Taking \(N\simeq1/n\) between meetings, with \(n\) adjusted to the slower reaction, then multiplies \(k_r\) by about 0.24. If many meetings were needed for one reaction, the correction would be smaller. At \(J=0.75\) with excess Ga, \(\eta_{\rm sat}\) then falls from 0.47 to 0.44, and \(J_{\min}\) rises from 0.54 to 0.57. At 650 °C, where desorption matters more, a similar factor of about 0.22 would raise \(J_{\min}\) from 0.74 to about 1.0, and \(J=0.75\) would no longer suffice. This is an estimate, since it applies a one-walker result to pairs. Crowding is negligible: the mean-field precursor density is about \(6\times10^{-6}\) ML with excess Ga at \(J=0.75\), and \((J-F/2)/k_d\) is at most about \(1.5\times10^{-4}\) ML for the steady cases in the table of part (e).

Other effects change the limit or the arsenic budget. Each is taken alone:

- Recapture with \(p=0.10\) raises the limit to 0.526.
- Dimers carrying 5% of the incident atoms raise it to 0.525.
- A background of \(2\times10^{-7}\) Torr of As\(_4\) at 300 K adds 0.037 molecules per site per second. If only the beam flux of 0.75 is counted as incident, the apparent limit is 0.525.
- Loss of 0.01 ML/s of arsenic from the crystal means that \(F+0.01\) ML/s must be incorporated to keep a net rate \(F\). This raises \(J_{\min}\) from 0.535 to 0.540.

The recapture and dimer fractions and the crystal loss are chosen sizes, and the background pressure is a rough one.

In a real GaAs chamber the growth rate and temperature may well be close to those used here, but the surface is reconstructed and its reactive sites are not described by one factor \(\min(g,1)\). The desorption barrier in particular is open to doubt. A value of 1.5 eV is high for a weakly physisorbed molecule, which would be bound by a few tenths of an eV. With the other parameters fixed, so small a barrier would make \(X\) tiny at 550 °C and put \(\eta_{\rm sat}\) far below one-half. Even modest changes matter: at \(J=0.75\), \(\eta_{\rm sat}\) is 0.40 for \(E_d=1.4\) eV, 0.20 for 1.3 eV and 0.03 for 1.2 eV. The calculated 0.47 therefore shows what strong trapping would allow; it does not establish that As\(_4\) is trapped so strongly. In a dense nanowire array, a tetramer released from one wire can strike another. If it is caught there, it counts towards \(p\) for the array as a whole. The limit is then \(1/(2-p)\), provided that arsenic enters the wires only by the same pair reaction.

For choosing a flux, \(4J/F>2\) is a necessary condition for steady growth without Ga accumulation when all Ga stays, As\(_4\) is the sole arsenic source, incorporation is by the pair reaction, and released molecules do not return. It is not sufficient: by part (d) the ratio must exceed two by at least \(2k_d/\sqrt{k_rF}\), which depends on temperature through \(k_d\) and \(k_r\) and is larger for slower growth. The numerical output below lists the values used. Its heading "J=1, kd=1, kr=3" applies to the first two comparisons; the parameters of the strong-flux and stored-layer cases are those given in parts (c) and (a).

## Values computed for the example and the checks

```
TESTS IN SCALED UNITS (J=1, kd=1, kr=3)
recapture p=0.0: eta law 0.33333, master eq. 0.33323
recapture p=0.4: eta law 0.39750, master eq. 0.39735
strong flux, p=0.4: master eq. eta = 0.6193
atom simulation, p=0.3: 0.5887, law 0.5882
same with dimer atom fraction 0.2: 0.6710, law 0.6706
stored layer: transient ratio 2.773, bound 3.500
EXAMPLE INPUTS
lattice constant (rough) = 0.565 nm
Ga site density = 6.265e+14 1/cm2
Ga flux F = 1.00 ML/s; growth temperature = 823.15 K
attempt rate = 1.0e+13 1/s
desorption barrier = 1.50 eV; pair barrier = 0.50 eV
kd = 6.549e+03 1/s; kr = 8.684e+09 1/s
EXAMPLE RESULTS
J (As4/site/s), eta with excess Ga, actual eta, growth ML/s, g at end
  0.40   0.4622   0.4622   0.7396   104.7 ML
  0.52   0.4667   0.4667   0.9708   12.32 ML
  0.75   0.4721   0.3333   1.0000   0.01976 ML
  1.50   0.4801   0.1667   1.0000   0.001235 ML
(g at end is after 400 s, starting from 0.5 ML)
X = 8 kr J/kd^2 at J=0.75: 1214.9
ideal least flux F/2 = 0.500 As4/site/s
least flux J_min = 0.5351 As4/site/s
J_min = 3.353e+14 As4/(cm2 s)
As/Ga atomic ratio at J_min = 2.141
efficiency at J_min = 0.4672
gas temperature for pressure (rough) = 600 K
equivalent pressure at J_min = 4.05e-06 Torr
at 923.15 K: eta(J=0.75, excess Ga) = 0.3403
at 923.15 K: J_min = 0.7370 As4/site/s
NEGLECTED EFFECTS (at J=0.75, excess Ga, 550 C)
new sites per hop: walks 0.2726, law 0.2622
2D meeting factor on kr = 0.235
eta without / with this factor = 0.4721 / 0.4443
J_min with this factor = 0.5724 As4/site/s
cap with recapture 0.10 = 0.5263
cap with dimer atom fraction 0.05 = 0.5250
background 2.0e-07 Torr at 300 K gives 0.0374 As4/site/s
apparent cap per beam atom = 0.5249
As loss 0.010 ML/s raises J_min to 0.5403
precursor density = 6.39e-06 ML (crowding negligible)
```
